# Image Correction for a Neutral Defect in a Charged-State Geometry

## A neutral cell with a large image error

A doubly positive centre is relaxed in a 216-atom cell with rough dielectric data for rutile TiO$_2$. The leading image correction to its energy is 0.05 eV. If two electrons are now added and stay at the centre while every ion is held in place, the cell is neutral, yet the correction rises to 0.78 eV, fifteen times the value for the charged state. What the neutral cell retains is the lattice polarization created by the former charge. Its energy depends on cell size as $1/L$, and the electrons alone are left to screen it.

### The image energy in an anisotropic medium

Gaussian units are used, with charges in units of $e$ and $e^2=1.44$ eV nm restored in numerical work. Let $\varepsilon_\infty$ be the permittivity tensor with ions clamped and $\varepsilon_0$ the static tensor with ions free. The host is a non-piezoelectric insulator whose distant lattice responds linearly. In a piezoelectric host, long-wave strain also screens the charge at order $1/L$, and the treatment below would have to include it.

In a medium of tensor $\varepsilon$, Poisson's equation $\nabla\cdot(\varepsilon\nabla\phi)=-4\pi\rho$ becomes, for a Fourier component $\mathbf G$,

$$\phi_{\mathbf G}=\frac{4\pi\rho_{\mathbf G}}{\mathbf G\cdot\varepsilon\cdot\mathbf G}. \tag{1}$$

The energy is half the charge times the potential. For an isolated point charge $q$ it is an integral over $\mathbf G$. For a cell of volume $\Omega$ it is a sum, without the term $\mathbf G=0$, which the uniform neutralizing background removes. The mean potential is thereby set to zero, and charged-state energies are assumed to be aligned to that reference. The energy to be added to the cell result is

$$E_{\rm iso}-E_{\rm cell}=\tfrac12 q^2 v(\varepsilon), \tag{2}$$

$$v(\varepsilon)=\int\!\frac{d^3G}{(2\pi)^3}\frac{4\pi}{\mathbf G\cdot\varepsilon\cdot\mathbf G}-\frac1\Omega\sum_{\mathbf G\neq0}\frac{4\pi}{\mathbf G\cdot\varepsilon\cdot\mathbf G}. \tag{3}$$

Each part diverges at large $G$. Both are multiplied by the same factor $e^{-s^2G^2}$, and $s\to0$ is taken after subtraction. With this sign, $v$ is minus the potential that the images and background produce at a unit charge. It is positive in the cells treated here.

If all cell edges grow in proportion to $L$, then $\mathbf G$ scales as $1/L$. If $s$ is scaled with $L$ as well, the integral in (3) and the sum each scale as $L^{-3}L^2=L^{-1}$. At fixed $s$ the integral does not depend on $L$, but the limit $s\to0$ of the difference is free of $s$, so $v$ scales as $1/L$. For a cubic cell and a scalar permittivity,

$$v=\frac{\alpha}{\varepsilon L},\qquad \alpha=2.837. \tag{4}$$

A real crystal follows (1) only at small $G$, which is enough for the leading term. The difference between the sum and the integral is controlled by the summand near $\mathbf G=0$, where it can be non-analytic and where the sum omits a term. A term homogeneous of degree $d$ in $\mathbf G$ contributes as $L^{-3-d}$, by the same scaling. The macroscopic term has $d=-2$ and gives $1/L$. A term with $d=-1$ is odd in $\mathbf G$ and cancels between $\mathbf G$ and $-\mathbf G$. The next contribution therefore has $d=0$ and gives $L^{-3}$, whether or not the defect has inversion symmetry.

### Relaxation energy and its mirror image

Let $u$ collect all ionic displacements from the relaxed geometry of the neutral defect, with rigid translation excluded. After the electrons have been eliminated, the harmonic energy of charge state $q'$ is

$$E(q',u)=E_{\rm el}(q')-q'f\cdot u+\tfrac12u\cdot K\cdot u. \tag{5}$$

Here $f$ is the force on the ions per unit defect charge and $K$ is the matrix of force constants. For the moment both are taken to be independent of charge state. They do depend on the cell, since $f$ and $K$ contain long-range forces screened by the electrons.

For charge $q$ the minimum satisfies $Ku_q=qf$, so that $u_q=qK^{-1}f$. Define

$$A=f\cdot K^{-1}\cdot f. \tag{6}$$

Substitution of $u_q$ in (5) with $q'=q$ gives the energy released by relaxation:

$$E(q,0)-E(q,u_q)=q^2A-\tfrac12q^2A=\tfrac12q^2A. \tag{7}$$

For the neutral defect the force term is absent. The energy stored in the same displacement is

$$E(0,u_q)-E(0,0)=\tfrac12u_q\cdot K\cdot u_q=\tfrac12q^2A. \tag{8}$$

The neutral state therefore pays what the charged state gained. This equality holds in each cell separately, and also in the infinite crystal, provided that the geometry has been relaxed in the system concerned.

The size dependence now follows from two charged calculations. In $E(q,0)$ the ions are clamped, the charge is screened by $\varepsilon_\infty$, and (2) gives the correction $\tfrac12q^2v(\varepsilon_\infty)$. In $E(q,u_q)$ the lattice also screens, and the correction is $\tfrac12q^2v(\varepsilon_0)$. The correction to their difference is

$$\Delta\!\left(\tfrac12q^2A\right)=\tfrac12q^2\left[v(\varepsilon_\infty)-v(\varepsilon_0)\right], \tag{9}$$

where $\Delta$ means the isolated value minus the cell value. The reference $E(0,0)$ contains neither a monopole nor a polarization field created by one, so it has no $1/L$ term. With (8), the correction to the neutral defect in the geometry of charge $q$ is

$$\boxed{C(0|q)=\tfrac12q^2\left[v(\varepsilon_\infty)-v(\varepsilon_0)\right]}. \tag{10}$$

For a cubic cell and scalar permittivities, (4) turns this into

$$C(0|q)=\frac{\alpha q^2}{2L}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right). \tag{11}$$

In a nonpolar host the two permittivities coincide and the correction vanishes. In a very soft polar host $1/\varepsilon_0$ becomes small, and (11) approaches the correction of a bare charge $q$ screened by electrons alone. Strong static screening thus makes the relaxed charged state easy to converge and the frozen neutral state hard.

### Any final charge

An optical transition or a fast capture event may change $q$ to a charge $q'$ other than zero. Inserting $u_q$ in (5) gives

$$E(q',u_q)=E_{\rm el}(q')-qq'A+\tfrac12q^2A
=E_{\rm el}(q')+\tfrac12(q^2-2qq')A. \tag{12}$$

The clamped-ion term needs $\tfrac12q'^2v(\varepsilon_\infty)$. From (9), $\Delta A=v(\varepsilon_\infty)-v(\varepsilon_0)$. Hence

$$C(q'|q)=\tfrac12\left\{q'^2v(\varepsilon_\infty)+(q^2-2qq')[v(\varepsilon_\infty)-v(\varepsilon_0)]\right\}. \tag{13}$$

The coefficient of $v(\varepsilon_\infty)$ is $q'^2-2qq'+q^2=(q'-q)^2$, so

$$C(q'|q)=\tfrac12\left[(q'-q)^2v(\varepsilon_\infty)+(2qq'-q^2)v(\varepsilon_0)\right]. \tag{14}$$

Setting $q'=q$ returns the static correction, and $q'=0$ returns (10). At $q'=q/2$ the static tensor drops out. The first term has a simple reading: the charge that has been changed, $q'-q$, is screened by the electrons alone.

### The polarization charge left behind

The same result can be obtained from the fields, which shows where the energy resides and why tensors cause no difficulty. Let $\mathbf P$ be the polarization due to ionic displacement at zero macroscopic field. Its charge density is $-\nabla\cdot\mathbf P$, or $-i\mathbf G\cdot\mathbf P$ in Fourier space. Write $e_\infty=\mathbf G\cdot\varepsilon_\infty\cdot\mathbf G$ and $e_0=\mathbf G\cdot\varepsilon_0\cdot\mathbf G$. The ionic susceptibility is $\chi=(\varepsilon_0-\varepsilon_\infty)/4\pi$, assumed invertible. With the electrons relaxed, one component contributes

$$W=\frac12\left[\frac{4\pi|\rho-i\mathbf G\cdot\mathbf P|^2}{e_\infty}+\mathbf P^*\cdot\chi^{-1}\cdot\mathbf P\right]. \tag{15}$$

The cell energy is $\Omega^{-1}\sum_{\mathbf G\ne0}W$. The first term is electrostatic, and the second is the short-range elastic cost of the displacement.

Let $a=\rho-i\mathbf G\cdot\mathbf P$ and $\phi=4\pi a/e_\infty$. The derivative of $a^*$ with respect to $\mathbf P^*$ is $i\mathbf G$, so stationarity of (15) requires

$$i\mathbf G\phi+\chi^{-1}\mathbf P=0,\qquad \mathbf P=-i\chi\mathbf G\phi. \tag{16}$$

This is $\mathbf P=\chi\mathbf E$ with $\mathbf E=-i\mathbf G\phi$. Taking the product with $i\mathbf G$ gives

$$i\mathbf G\cdot\mathbf P=(\mathbf G\cdot\chi\cdot\mathbf G)\phi=\frac{e_0-e_\infty}{e_\infty}\,a. \tag{17}$$

Since $a=\rho-i\mathbf G\cdot\mathbf P$, (17) implies $a\,e_0/e_\infty=\rho$. Therefore $a=\rho e_\infty/e_0$, $\phi=4\pi\rho/e_0$, and the ionic polarization charge is

$$-i\mathbf G\cdot\mathbf P=-\rho\left(1-\frac{e_\infty}{e_0}\right). \tag{18}$$

Now freeze $\mathbf P$ and remove $\rho$. The elastic part of (15) follows from (16):

$$\tfrac12\mathbf P^*\cdot\chi^{-1}\cdot\mathbf P=\tfrac12(\mathbf G\cdot\chi\cdot\mathbf G)|\phi|^2
=2\pi|\rho|^2\frac{e_0-e_\infty}{e_0^2}. \tag{19}$$

The electrostatic part follows from (18). Their sum is

$$\begin{aligned}
W_{\rm neutral}&=2\pi|\rho|^2\left[\frac{(e_0-e_\infty)^2}{e_0^2e_\infty}+\frac{e_0-e_\infty}{e_0^2}\right]\\
&=2\pi|\rho|^2\frac{e_0-e_\infty}{e_0^2}\,\frac{e_0}{e_\infty}
=2\pi|\rho|^2\left(\frac1{e_\infty}-\frac1{e_0}\right).
\end{aligned} \tag{20}$$

For a point charge, $|\rho|^2=q^2$. Integrating (20) for the isolated defect and subtracting the cell sum reproduces (10) through (3), for tensors whose principal axes need not coincide.

Equation (18) also explains how a neutral cell can behave like a charged one. For scalar permittivities the factor in parentheses is the same for all $\mathbf G\ne0$. The polarization of a periodic cell has no net charge, so the ionic charge density in one cell is

$$\rho_{\rm ion}(\mathbf r)=-q\left(1-\frac{\varepsilon_\infty}{\varepsilon_0}\right)\left[\delta(\mathbf r)-\frac1\Omega\right]. \tag{21}$$

During relaxation the lattice screened both the defect and its uniform background. When the defect charge is removed, a localized charge and a spread compensating charge remain in the ions.

In an anisotropic crystal the fraction $1-e_\infty/e_0$ depends on the direction of $\mathbf G$, unless the two tensors are proportional. With the example data it is 0.924 along $a$ and 0.951 along $c$. No single scalar polarization charge then describes the ions, although (10) and (14) remain valid with the tensors inserted in $v$.

### The energy outside a sphere

The positive sign of (11) can be understood from an isolated defect in an isotropic crystal. Before the electrons are added, the field is $q/(\varepsilon_0r^2)$ and $P=\chi q/(\varepsilon_0r^2)$. Afterwards, the polarization charge produces a field of magnitude $q(1-\varepsilon_\infty/\varepsilon_0)/(\varepsilon_\infty r^2)$. The electrostatic and elastic energy densities, $\varepsilon_\infty E^2/8\pi$ and $P^2/2\chi$, add to

$$w(r)=\frac{q^2}{8\pi r^4}\left[\frac{(1-\varepsilon_\infty/\varepsilon_0)^2}{\varepsilon_\infty}+\frac{\varepsilon_0-\varepsilon_\infty}{\varepsilon_0^2}\right]
=\frac{q^2}{8\pi r^4}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right). \tag{22}$$

The bracket simplifies as in (20). Integration outside a radius $R$ gives

$$\int_R^\infty4\pi r^2w\,dr=\frac{q^2}{2R}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right). \tag{23}$$

This has the form of (11), with $R=L/\alpha=0.35L$. The periodic calculation lacks the energy of the distant polarized lattice. The radius is an effective one, because the images also alter the field inside the cell.

### What the core may do

Near a real defect, force constants and electronic polarizabilities change with charge state, so (5) cannot hold there with one $K$. The leading correction survives if the far lattice is linear. Around the defect, the potential of the images and background consists of a constant and terms that begin quadratically in position, because the image lattice has inversion symmetry. The constant exerts no force. The quadratic terms give fields of order $r/L^3$, which change the core energy at order $L^{-3}$. A modified core can add local multipoles, but the long-range monopole response is still fixed by the tensors of the host.

Complete ionic relaxation is essential. If a few shells move and all other ions remain at their lattice sites, the displacements are a finite set of dipoles with no net polarization charge. Their image energy begins no earlier than $L^{-3}$, so the neutral $1/L$ correction is absent. Equation (10) must not be applied to such a geometry.

These statements were tested on a tetragonal lattice with edge ratio 1.15. Each site carried an electronic and an ionic point dipole, with polarizability tensors that do not commute. The principal permittivities were 1.89, 2.35 and 2.57 for the electrons alone, and 2.27, 3.72 and 5.94 with the ions. A unit charge was placed between sites, the dipoles were relaxed, the ionic ones were frozen, and the charge was changed to $q'$. Cells of $N=12$, 14, 18 and 24 lattice constants per edge were fitted to

$$E(N)=E_{\rm iso}-\frac cN+\frac b{N^3}+\frac d{N^5}. \tag{24}$$

In reduced units, the coefficients compare with (14) as follows.

| $q'/q$ | fitted $c$ | from (14) |
|---:|---:|---:|
| $-1$ | 1.3600 | 1.3603 |
| 0 | 0.2536 | 0.2537 |
| 0.5 | 0.1498 | 0.1498 |
| 1 | 0.3457 | 0.3456 |

For $q'=q$ the misfit is 0.03% of the formula value. With smaller cells, $N=8$ to 18, it was 0.26%. The decrease is consistent with terms missing from (24) that fade in larger cells, though their form was not identified.

In a second test, the eight sites nearest the charge had their electronic and ionic polarizabilities multiplied by 0.9 and 0.6 in the charged state, and by 1.1 and 1.3 in the neutral state. The neutral coefficient was again 0.2536. When only those eight ions were allowed to relax, with their original polarizabilities, it was zero to four decimals.

### The rutile-like cell

The example uses $a=0.46$ nm and $c=0.30$ nm in a $3\times3\times4$ cell, with edges 1.38, 1.38 and 1.20 nm. The tensors are diagonal, with entries $(6.8,6.8,8.4)$ for $\varepsilon_\infty$ and $(90,90,170)$ for $\varepsilon_0$ along $(a,a,c)$. Evaluation of (3), multiplied by $e^2$, gives

$$v(\varepsilon_\infty)=0.4164\ {\rm eV},\qquad v(\varepsilon_0)=0.0258\ {\rm eV}. \tag{25}$$

For the geometry relaxed with $q=2$, (14) gives

$$\begin{aligned}
C(0|2)&=2(0.4164-0.0258)=0.781\ {\rm eV},\\
C(1|2)&=\tfrac12(0.4164)=0.208\ {\rm eV},\\
C(2|2)&=2(0.0258)=0.052\ {\rm eV}.
\end{aligned} \tag{26}$$

The neutral correction is 75 kJ/mol. Its size comes from the factor $q^2=4$ and from the loss of ionic screening when the electrons are added.

The vertical energy difference $E(+1)-E(+2)$, at the $+2$ geometry and a fixed electron reference, needs a correction of $0.208-0.052=0.157$ eV, using unrounded inputs. If both charge states were corrected with $\varepsilon_0$, the shift would be $\tfrac12(1-4)(0.0258)=-0.039$ eV. The sign would be wrong and the level displaced by about 0.20 eV.

Anisotropy has a smaller effect here than the choice between electronic and static screening. Replacing each tensor by one third of its trace, in the same cell, changes the neutral correction from 0.781 to 0.788 eV. Replacing the cell by a cube of equal volume as well gives 0.793 eV, an error of 1.5% relative to the tensor result. This small error belongs to a nearly cubic cell and these tensors, and it is no general bound.

Enlarging the cell is a poor substitute for the correction. At fixed shape the leading error falls as $1/L$, while the number of atoms grows as $L^3$. An uncorrected neutral error of 0.05 eV would require

$$216\left(\frac{0.781}{0.05}\right)^3\approx8\times10^5\ {\rm atoms}. \tag{27}$$

### Range of use

The rutile data are rough typical values, and the centre represents an oxygen vacancy only through its charge. The electronic tensor matters most: raising $\varepsilon_\infty$ by 10% lowers the neutral correction by 0.076 eV. Raising $\varepsilon_0$ by 50%, as a rough allowance for cooling, adds 0.017 eV. For a supercell calculation, both tensors should therefore come from the same level of theory as the defect energies, because those tensors govern the cell's own response.

A Gaussian charge of width 0.10 nm in place of a point lowers the correction by 0.020 eV. This measures the next order in inverse cell size for an assumed width. A larger failure is possible if the added electrons do not stay at the defect. When they spread through the conduction band, the final state is not the localized neutral centre assumed in (10). This is a real concern in rutile. Far from the centre, the frozen $+2$ lattice attracts an electron only through the static permittivity. With a mean value of 117 and one free-electron mass, the Coulomb radius is about 3 nm, more than twice the cell edge. Once one electron sits at the centre, the second is even repelled at long range, because $1/\varepsilon_\infty$ exceeds $2/\varepsilon_0$. A compact neutral state therefore requires short-range binding at the defect, which the example assumes.

Linear response can also be examined. At 0.69 nm along $a$, half the cell edge, the isolated $+2$ charge produces a field of 0.49 MV/cm and, in linear response, a total polarization, electronic plus ionic, of 3.85 µC/cm$^2$. Let the field needed to sustain a polarization $P$ contain an additional term $\beta P^3$, with an assumed $\beta=10^{10}$ V m$^5$/C$^3$. At fixed field, this nonlinearity reduces the polarization by 1.1% there. Along $c$ the cell boundary is nearer, at 0.60 nm, and the lattice is softer. The field is 0.89 MV/cm, the linear polarization is 13.3 µC/cm$^2$, and the same $\beta$ reduces it by 16% at fixed field. The defect charge fixes the flux of the displacement field rather than the field itself. If $D$ is held at its linear value there, the polarization falls by less than 1%, the field rises by 26%, and the effective permittivity falls by about 21%. Linear response is thus only approximate at that boundary. Lowering $\varepsilon_0$ throughout by 16% or by 21% still lowers the neutral correction by only 0.010 or 0.014 eV, because the electronic term dominates. Closer to the defect the field is stronger. The nonlinear response there belongs to the core, and its effect on the correction, of higher order in $1/L$, is not included in this estimate.

A capacitor film departs from the infinite crystal because it has electrodes. The bulk correction removes the artificial images but does not supply the real ones. At a distance $d$ from one ideal metal plane, a charge in an isotropic medium has image energy $-q^2/(4\varepsilon d)$. Applying (7) and (8) to this geometry lowers the frozen neutral energy by

$$\frac{q^2}{4d}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right). \tag{28}$$

For $q=2$, an illustrative $d=5$ nm, and the trace averages 7.33 and 117, this is $0.288\times0.128\approx0.04$ eV. This is the effect of one electrode. Midway between two electrodes 10 nm apart, the full series of images multiplies it by $2\ln2$, which gives about 0.05 eV. This lowering is physical and is to be included after the periodic-image error has been removed. The values computed by the program are given in the numerical output below. The film estimate follows directly from (28), and the $c$-axis field and polarization follow from the same formulas as those along $a$.

## Values computed for the example and the checks

```
MICROSCOPIC DIPOLE LATTICE (reduced units, q=1)
eps_inf principal values: [1.89  2.348 2.572]
eps_0 principal values:   [2.275 3.719 5.944]
cell sizes N in the fits: [12, 14, 18, 24]
qp/q= 0.0: 1/N coefficient fitted 0.25359, formula 0.25368
qp/q= 0.5: 1/N coefficient fitted 0.14981, formula 0.14981
qp/q= 1.0: 1/N coefficient fitted 0.34567, formula 0.34557
qp/q=-1.0: 1/N coefficient fitted 1.36001, formula 1.36029
misfit at qp/q=1, sizes [8, 10, 14, 18]: +0.00089
misfit at qp/q=1, sizes [12, 14, 18, 24]: +0.00010
neutral, charge-dependent core: fitted 0.25359
neutral, only 8 ions relaxed: fitted -0.00000
neutral frozen energy at N=8, N=24: 0.14261, 0.16437
largest mirror-identity error: 4.7e-14
RUTILE-LIKE EXAMPLE (rough material values)
cubic image constant: 2.837297
a, c: 0.46, 0.30 nm; repeats [3 3 4]; atoms 216
cell edges: [1.38 1.38 1.2 ] nm; volume 2.2853 nm^3
eps_inf (a,a,c): [6.8 6.8 8.4]  eps_0 (a,a,c): [ 90.  90. 170.]
Coulomb constant: 1.439965 eV nm
v(eps_inf): 0.4164 eV; v(eps_0): 0.0258 eV
correction, charge 0 in +2 geometry: 0.7812 eV
correction, charge 1 in +2 geometry: 0.2082 eV
correction, charge 2 in +2 geometry: 0.0517 eV
neutral correction: 75.4 kJ/mol
correction to E(+1)-E(+2), +2 geometry: 0.1566 eV
same difference if both used eps_0: -0.0387 eV
ionic screening fraction along a, c: [0.9244 0.9506]
scalar mean permittivities, true cell: neutral 0.7875 eV, static +2 0.0528 eV
scalar mean permittivities, cube of same volume: neutral 0.7928 eV, static +2 0.0532 eV
atoms for uncorrected error 0.05 eV: 8.24e+05
NEGLECTED EFFECTS (change of the neutral correction)
Gaussian charge spread 0.10 nm: -0.0196 eV
eps_inf larger by 10%: -0.0757 eV
eps_0 larger by 50% (cooling): +0.0172 eV
isolated +2 field at 0.69 nm along a: 0.489 MV/cm
polarization there: 3.810 uC/cm2
quartic coefficient assumed: 1e+10 V m^5/C^3; polarization loss 1.13 %
eps_0 lowered by that loss: -0.00059 eV
```
